# Hydrogen diffusion slowed by fast reversible trapping

Hydrogen moves through an oxide by hopping between ordinary sites, and is held up at immobile traps from which heat later releases it. Let $c(x,t)$ be the concentration of mobile hydrogen, with diffusivity $D$, and $s(x,t)$ the concentration of trapped hydrogen. The traps have a uniform, fixed density $N$, and each holds at most one atom. An empty trap captures with rate coefficient $k$, and a full one releases its atom at rate $r$. The hydrogen is neutral, so there is no drift, and until part (g) it takes part in no other reaction. Subscripts $t$ and $x$ on $c$, $s$ and $h$ denote derivatives. Lengths are in nm or cm, energies in eV.

## (a) The effective diffusivity

**Write the balances for $c$ and $s$. For nearly empty traps and fast exchange, find the diffusion equation obeyed by the total $h=c+s$. Do traps change the steady flux through a film?**

Capture needs a mobile atom and an empty trap, so its rate per volume is $kc(N-s)$. Release proceeds at $rs$. Hence

$$c_t=Dc_{xx}-kc(N-s)+rs,\qquad s_t=kc(N-s)-rs .$$

Exchange conserves hydrogen, so it cancels in the sum:

$$h_t=c_t+s_t=Dc_{xx}. \tag{1}$$

At low occupancy, $s\ll N$, the capture rate becomes $bc$ with $b=kN$. If exchange is fast compared with diffusion, capture and release nearly balance at each point, $bc\simeq rs$, so that

$$s=Kc,\qquad K=\frac{b}{r}=\frac{kN}{r}.$$

The net exchange is not zero: it equals $s_t=Kc_t$, a small difference between two large rates. It must therefore not be dropped from the separate equation for $c$; equation (1) avoids the difficulty because it does not contain it. With $h=(1+K)c$ and uniform $K$, equation (1) gives

$$h_t=D_{\rm eff}h_{xx},\qquad \boxed{D_{\rm eff}=\frac{D}{1+K}} .$$

The flux agrees: $J=-Dc_x=-D_{\rm eff}h_x$. An atom is mobile for a fraction $1/(1+K)$ of its time, and diffuses during that fraction. For $K\to0$ the free value returns; for $K\gg1$, $D_{\rm eff}\simeq D/K$.

In a steady state $s_t=0$, so the net exchange vanishes and $Dc_{xx}=0$. If the faces of a film of thickness $L$ hold mobile concentrations $c_1$ and $c_2$, then $J=D(c_1-c_2)/L$, without $K$. Traps delay the approach to steady permeation but leave its flux unchanged.

## (b) How fast is fast?

**For a disturbance of wavenumber $q$ at low occupancy, find the slow decay rate and the leading error of $D_{\rm eff}q^2$.**

Let $c$ and $s$ vary as $e^{iqx-\lambda t}$, with amplitudes $C$ and $\Sigma$, and put $a=Dq^2$. The balances become

$$(a+b-\lambda)C=r\Sigma,\qquad (r-\lambda)\Sigma=bC .$$

Multiplying them and cancelling $C\Sigma$ gives $(a+b-\lambda)(r-\lambda)=br$. Expanding, with $S=b+r$,

$$\lambda^2-(a+S)\lambda+ar=0\quad\Longrightarrow\quad \lambda=\frac{ar}{S+a-\lambda}.$$

For $a\ll S$ the slow root is, to leading order, $\lambda_0=ar/S=a/(1+K)=D_{\rm eff}q^2$. Putting $\lambda_0$ into the denominator and expanding once,

$$\lambda\simeq\lambda_0\left(1-\frac{a-\lambda_0}{S}\right).$$

Since $a-\lambda_0=a(1-r/S)=ab/S$,

$$\lambda\simeq D_{\rm eff}q^2(1-\varepsilon),\qquad \varepsilon=\frac{ab}{S^2}=\frac{Dq^2K}{r(1+K)^2}. \tag{2}$$

The roots add up to $a+S$, so the other root is close to $S$: it is the rate at which the two populations come into balance. The condition $Dq^2\ll r+b$ suffices at any $K$, and $\varepsilon$ is then the relative error of the decay rate. Sharp profiles contain large $q$ and break the condition first.

## (c) The condition as a length

**Suppose an atom is captured whenever diffusion brings it within a radius $R$ of an empty trap. Find $k$, and express $\varepsilon$ through a length.**

Around one trap the steady profile that vanishes at distance $\rho=R$ and tends to $c$ far away is $c(1-R/\rho)$. Its gradient is $cR/\rho^2$, so the inward current is $4\pi\rho^2D\,cR/\rho^2=4\pi RDc$. Therefore

$$k=4\pi RD,\qquad b=4\pi RDN .$$

Define the trapping length $\ell=\sqrt{D/b}=(4\pi RN)^{-1/2}$, from which $D$ has dropped out. As $b/S=K/(1+K)$,

$$\varepsilon=\frac ab\left(\frac bS\right)^2=(q\ell)^2\left(\frac{K}{1+K}\right)^2 .$$

For strong trapping the question is thus geometric: the profile must vary slowly over $\ell$. Deeper traps release more slowly, but they also slow the diffusion of the total in the same proportion.

## (d) Spreading without fast exchange

**In an infinite medium with nearly empty traps, an atom starts at $x=0$ and is mobile with probability $p_0$. Find $\langle x^2\rangle$ at any exchange rate.**

Normalize $h$ to one atom. Multiply (1) by $x^2$ and integrate twice by parts; the boundary terms vanish, and

$$\frac{d\langle x^2\rangle}{dt}=D\int x^2c_{xx}\,dx=2D\int c\,dx=2Dp(t),$$

where $p$ is the probability of being mobile. It obeys $\dot p=-bp+r(1-p)=r-Sp$, with solution

$$p=\frac1{1+K}+\left(p_0-\frac1{1+K}\right)e^{-St}.$$

Integration gives

$$\langle x^2\rangle=2D\left[\frac{t}{1+K}+\left(p_0-\frac1{1+K}\right)\frac{1-e^{-St}}{S}\right].$$

Once $(1+K)e^{-St}\ll1$, the slope is $2D_{\rm eff}$ for any start, however slow the exchange. For strong trapping and a mobile start this takes several times $1/S$, because the initial mobile fraction far exceeds the final one. If the start is equilibrated, $p_0=1/(1+K)$, this slope holds from the beginning. A measured variance can therefore follow $D_{\rm eff}$ while the shape of the profile does not yet obey Fick's law; the shape needs the condition of part (b).

## (e) Partly filled traps

**Keep fast exchange but drop low occupancy. What diffusivity governs a small disturbance on a uniform background of occupancy $\theta=s/N$?**

Balance now reads $kc(N-s)=rs$. Dividing by $r$ gives $Kc(1-s/N)=s$, so

$$s=\frac{Kc}{1+Kc/N},\qquad 1-\theta=\frac1{1+Kc/N}.$$

Differentiation gives

$$\frac{ds}{dc}=\frac{K}{(1+Kc/N)^2}=K(1-\theta)^2 .$$

Equation (1) becomes $(1+ds/dc)c_t=Dc_{xx}$. For a small disturbance the bracket takes its background value, so the diffusivity is

$$D_{\rm app}=\frac{D}{1+K(1-\theta)^2}.$$

Full traps no longer delay the hydrogen. For $K=50$ and $\theta=0.4$, $D_{\rm app}/D=1/(1+18)=0.0526$, against $1/51=0.0196$ for empty traps. A numerical linearization of the nonlinear exchange rate gives the same 0.0526.

## (f) Temperature dependence

**Ordinary sites have density $N_i$, and a trap binds hydrogen by $E_b$ relative to them. Find $K$ and the apparent activation energy when $D=D_0e^{-E_m/k_BT}$.**

At low filling, the occupation probabilities of the two kinds of site differ by a Boltzmann factor:

$$\frac{s/N}{c/N_i}=e^{E_b/k_BT}\quad\Longrightarrow\quad K=\frac N{N_i}e^{E_b/k_BT}.$$

Here $E_b$ is an effective binding energy that gives the right $K$ near the temperature of interest. Vibrations can make it depend on temperature; that dependence is neglected here. With $\beta=1/k_BT$, $\ln D_{\rm eff}=\ln D_0-\beta E_m-\ln(1+K)$ and $dK/d\beta=E_bK$, so

$$E_{\rm app}=-\frac{d\ln D_{\rm eff}}{d\beta}=E_m+E_b\frac{K}{1+K}.$$

It rises from $E_m$ for weak trapping to $E_m+E_b$ for strong trapping.

A one-dimensional hopping lattice tests the picture without assuming the balances of part (a): it uses only the hop rates between individual sites. Each repeated cell has 200 sites, one of which is left 3980 times more slowly than the others. Its stationary populations give $K=3980/199=20.0$, and its slowest decay at a phase of 0.1 per cell gives $D_{\rm eff}(1+K)/D=1.004$. In the long-wave limit $D_{\rm eff}/D=200/(199+3980)$, so the ratio tends to $200/199=1.005$: the departure from one is the trap fraction, which was assumed small, and the finite wavenumber lowers it slightly.

## (g) Hydrogen leaving a thick oxide

**Neutral atomic hydrogen is spread uniformly, and in balance with its traps, through a 500 nm SiO$_2$ film at 400 K. Both faces absorb perfectly. When has half of it left, and how good is the effective diffusivity?**

Take $D_0=10^{-4}$ cm$^2$/s and $E_m=0.20$ eV, rough typical values for atomic hydrogen in SiO$_2$. The other inputs are model choices: $E_b=0.55$ eV, $N=10^{18}$ cm$^{-3}$, $N_i=2\times10^{22}$ cm$^{-3}$, $R=0.3$ nm, and initial total $h_0=10^{13}$ cm$^{-3}$. With $k_BT=0.03447$ eV,

$$D=10^{-4}e^{-0.20/0.03447}=3.02\times10^{-7}\ \text{cm}^2/\text{s},$$
$$K=5\times10^{-5}\,e^{0.55/0.03447}=425,$$
$$D_{\rm eff}=\frac{3.02\times10^{-7}}{426}=7.09\times10^{-10}\ \text{cm}^2/\text{s}.$$

For a binding energy independent of temperature, the apparent activation energy is $0.20+0.55(425/426)=0.749$ eV. Vibrations can shift it noticeably: with the site and trap quanta chosen in part (h), and the same $K$ at 400 K, it would be about 0.83 eV.

For a uniform start and $h=0$ at both faces, the sine series is

$$h=\sum_{m\ \rm odd}\frac{4h_0}{m\pi}\sin\frac{m\pi x}{L}\,e^{-m^2\pi^2\tau},\qquad \tau=\frac{D_{\rm eff}t}{L^2}.$$

For odd $m$ the mean of the sine over the film is $2/(m\pi)$, so the retained fraction is $\sum 8/(m^2\pi^2)\,e^{-m^2\pi^2\tau}$. It reaches one half at $\tau=0.0492$, giving

$$t_{1/2}=0.0492\,\frac{(5\times10^{-5}\ \text{cm})^2}{7.09\times10^{-10}\ \text{cm}^2/\text{s}}=0.174\ \text{s}.$$

Without traps it would be 0.41 ms.

The trapping length is $\ell=16.3$ nm. For the lowest mode, $q=\pi/L$ and $\varepsilon=0.0104$; diagonalization gives a decay rate 0.9897 times the effective one, as (2) predicts. Integration of the nonlinear rate equations for the whole film gives $t_{1/2}=0.176$ s, 1.2% longer than the effective law.

Now slow both capture and release a hundredfold, holding $D$ and $K$ fixed. The integration then gives 0.447 s, which is 2.6 times the effective value. Here $Dq^2=1190$ s$^{-1}$ is no longer small beside $r+b\simeq1140$ s$^{-1}$. The value of $K$ alone does not justify the effective diffusivity.

**How large are the neglected effects, and how does the model compare with a real oxide?**

*Occupancy.* Initially $\theta\simeq h_0/N=10^{-5}$, so filling is negligible.

*Pairing into H$_2$.* Suppose two atoms pair when they come within $R$ of each other. Two mobile atoms approach with relative diffusivity $2D$, so there are $\tfrac12(8\pi RD)c^2$ events per volume and time. A mobile and a trapped atom give $4\pi RDcs$. Each event removes two atoms, so the loss rate is

$$8\pi RDc(c+s)=8\pi RDch=8\pi RD_{\rm eff}h^2 .$$

Since $h\le h_0$, the fraction paired by half-loss is below about $8\pi Rh_0\tau L^2=9\times10^{-4}$. Integration with pairing included gives $5\times10^{-4}$. The estimate grows in proportion to $h_0$, and at $10^{16}$ cm$^{-3}$ this upper bound would be near one, with about a fifth of the hydrogen actually paired by half-loss: pairing could then not be ignored.

*Crowding of traps.* For times short compared with $1/r=3.7$ ms, randomly placed neighbours act as pure sinks and on average screen the capture profile around a given trap, changing $R/\rho$ to $(R/\rho)e^{-(\rho-R)/\ell}$. The gradient at $\rho=R$ then grows by the factor $1+R/\ell=1.018$. On longer times the neighbours release what they capture and the screening fades: the correction falls as $R/\sqrt{\pi D_{\rm eff}t}$, about 0.002 at half-loss. Crowding therefore changes $k$ by less than 2%, and $K$, being an equilibrium ratio, is unchanged.

*Spread of binding energies.* Each class of trap obeys $s_i=K_ic$, so $K=\sum K_i$. For a Gaussian spread $\sigma$, completing the square in the average of $e^{E/k_BT}$ gives the factor $e^{\sigma^2/2(k_BT)^2}$. With $\sigma=0.03$ eV it is 1.46, which lengthens the effective-law value of $t_{1/2}$ to about 0.25 s. With the distribution cut at $4\sigma$, the lowest mode decays at 0.978 of the effective rate. That rate depends on where the tail is cut, but the half-loss time of the rate equations, 0.26 s, hardly does; it is about 3% above the effective law, so exchange is still fast enough for the bulk of the loss. A wider spread has a slower deep tail, for which this must be checked again.

The model resembles a thick field oxide in thickness and in the rough mobility of atomic hydrogen. Its hydrogen content, $5\times10^8$ cm$^{-2}$, is far below the total in ordinary thermal oxides, most of which is chemically bound and does not belong to this mobile population. An amorphous oxide breaks the assumption of a single binding energy; the 0.03 eV spread above moves the time by 46%, and an error of 0.05 eV in $E_b$ itself moves it by a factor $e^{0.05/0.03447}\simeq4$. Real interfaces need not absorb perfectly. If one face reflects, the film is half of a symmetric film of thickness $2L$, and $t_{1/2}$ becomes four times longer, about 0.7 s. Irreversible traps and charged hydrogen lie outside the model. In a gate oxide a few nanometres thick with this trap density, $L<\ell$ and the effective law fails.

## (h) Deuterium

**How does $D_{\rm eff}$ change when hydrogen is replaced by deuterium in the same potential?**

From part (a), with subscripts H and D for the isotopes,

$$\frac{D_{\rm eff,D}}{D_{\rm eff,H}}=\frac{D_{\rm D}}{D_{\rm H}}\,\frac{1+K_{\rm H}}{1+K_{\rm D}} .$$

Treat the host atoms as fixed and the wells as harmonic. One mode with $u=\hbar\omega/k_BT$ has the partition function

$$z(u)=\sum_{n\ge0}e^{-u(n+1/2)}=\frac1{2\sinh(u/2)} .$$

With three equal modes in each well, $K\propto[z(u_{\rm trap})/z(u_{\rm site})]^3$; the depths of the wells do not depend on mass.

A jump crosses a saddle with two transverse modes. Let $P(E)$ be the probability of crossing at energy $E$ measured from the barrier top. The jump rate is the thermal flux

$$\Gamma=\frac{z(u_{\rm sad})^2}{z(u_{\rm site})^3}e^{-V/k_BT}\int\frac{dE}{2\pi\hbar}P(E)e^{-E/k_BT}=\frac{k_BT}{2\pi\hbar}\,\kappa\,\frac{z(u_{\rm sad})^2}{z(u_{\rm site})^3}e^{-V/k_BT},$$

where $V$ is the barrier height. A parabolic barrier has $P=1/(1+e^{-2\pi E/\hbar\omega_b})$. With $y=E/k_BT$, $u_b=\hbar\omega_b/k_BT$ and $w=e^{-2\pi y/u_b}$,

$$\kappa=\int_{-\infty}^{\infty}\frac{e^{-y}\,dy}{1+e^{-2\pi y/u_b}}=\frac{u_b}{2\pi}\int_0^\infty\frac{w^{u_b/2\pi-1}}{1+w}\,dw=\frac{u_b/2}{\sin(u_b/2)},\qquad u_b<2\pi .$$

The last integral is $\pi/\sin(u_b/2)$. The jump length is the same for both isotopes, so $D\propto\Gamma$.

*Classical limit.* For small $u$, $z\to1/u\propto m^{1/2}$ and $\kappa\to1$. The mass cancels in $K$, while $D\propto m^{2/2-3/2}=m^{-1/2}$. Both $D$ and $D_{\rm eff}$ are then multiplied by $1/\sqrt{1.9985}=0.707$, whatever $K$ is.

*At 400 K.* Choose model quanta for H of 30 meV in the site, 80 meV in the trap, and 50 meV for both the saddle modes and the barrier. For deuterium, divide them by $\sqrt{1.9985}$. The tunnelling factors are 1.093 for H and 1.045 for deuterium, and

$$\frac{D_{\rm D}}{D_{\rm H}}=0.703,\qquad \frac{K_{\rm D}}{K_{\rm H}}=1.31 .$$

The mobile ratio lies near its classical value because two effects nearly cancel: tunnelling lowers it by the factor $1.045/1.093=0.956$, and the vibrational factors raise it. With $K_{\rm H}=425$,

$$\frac{D_{\rm eff,D}}{D_{\rm eff,H}}=0.703\times\frac{426}{1+1.31\times425}\simeq0.54,$$

so $D_{\rm eff,D}=3.8\times10^{-10}$ cm$^2$/s, and the effective law puts half-loss at about 0.32 s. The trap is stiffer than the ordinary site, so quantum motion weakens the binding of H more than that of deuterium. If trap and site had equal quanta, $K$ would not depend on the isotope. The value 0.54 belongs to these chosen quanta; it shows that an isotope ratio for trapped transport can depart from $1/\sqrt2$ even when the mobile ratio hardly does.

The numerical output below gives the values to more digits.

## Numbers as computed

```
Temperature: 400 K; kT = 0.03447 eV
Film thickness: 500 nm; capture radius: 0.3 nm
Diffusion prefactor: 1.0e-04 cm^2/s; migration energy: 0.20 eV
Trap binding energy: 0.55 eV
Trap density: 1.0e+18 cm^-3; ordinary sites: 2.0e+22 cm^-3
Initial total hydrogen: 1.0e+13 cm^-3 = 5.0e+08 cm^-2
Mobile diffusivity D: 3.021e-07 cm^2/s
Trapped-to-mobile ratio K: 425.3
Effective diffusivity D/(1+K): 7.086e-10 cm^2/s
Capture rate b: 1.139e+05 1/s; release rate r: 267.8 1/s
Trapping length: 16.29 nm
Lowest mode: D q^2 = 1192.5 1/s; exact slow rate = 2.7687 1/s
Lowest mode: epsilon = 0.01042; exact/effective rate = 0.98968
Half-loss reduced time D_eff t/L^2: 0.04918
Half-loss time without traps: 0.4070 ms
Half-loss time, effective diffusivity: 0.1735 s
Half-loss time, full rate equations: 0.1756 s
  ratio full/effective: 1.0123
Half-loss time, exchange 100 times slower: 0.4475 s
  ratio slow/effective: 2.579
Apparent activation energy: 0.7487 eV
Initial trap occupancy: 9.98e-06
Half-loss time with pairing into H2: 0.1754 s
Fraction paired by half-loss: 4.92e-04; estimate: 9.27e-04
Crowding of capture spheres, R/trapping length: 0.0184
Binding-energy spread: 0.030 eV; K multiplied by 1.460
  with spread, exact/effective mode rate: 0.9779
Lattice test: K = 20.000; D_eff/D = 0.04782
  lattice D_eff (1+K)/D: 1.0043; trap fraction: 0.0050
Filling test: K = 50, occupancy = 0.4, D_app/D = 0.05263
  empty-trap value 1/(1+K): 0.01961
H quanta, site and trap: 30, 80 meV
H quanta, saddle and barrier: 50, 50 meV
Mass ratio D/H: 1.9985; classical D ratio: 0.7074
Tunnelling factor: H 1.0934, deuterium 1.0453
Deuterium/H mobile diffusivity: 0.7028
Deuterium/H trapped-to-mobile ratio: 1.3086
Deuterium/H effective diffusivity: 0.5374
Deuterium effective diffusivity: 3.808e-10 cm^2/s
```
